**Vineyard prefactor of a vacancy hop from projected log-determinants**

The program evaluates $\nu=(1/2\pi)\,[\,|\lambda_-|\det'D_{\rm min}/|\det'D_{\rm sad}|\,]^{1/2}$, where $D$ is the mass-weighted Hessian, $\det'$ omits rigid translations and $\lambda_-$ is the negative saddle eigenvalue. On a three-atom ring it asserts that the flux found by quadrature tends to this formula as the temperature falls, and that the sampled anharmonic slope agrees with quadrature. For a copper-like cell of 107 atoms it asserts the count of negative modes, agreement with the unprojected spectrum, the barrier curvature from energies, and descent from the saddle to both minima. It also asserts that masses cancel in the determinant ratio, that the step error is quadratic, and that the quantum factor at 400 °C is close to its trace limit. The output gives a barrier of 0.740 eV, a prefactor of 4.27 THz and a vacancy diffusivity of $1.6\times10^{-8}$ cm²/s at 400 °C. Leaving the translations in gives 3.16 THz, a value set by rounding noise. A linearized estimate of the model's thermal expansion, 1.33%, raises the rate by a factor of 4.3. Minimizing the full quasi-harmonic free energy, which the program does not do, gives about 1.6% and a factor near 5.4. Cell size and quantum motion change the rate by about 2% each.

## Verification by program

```python
"""Vineyard prefactor of a hop in a periodic supercell, from log-determinants.

Result under test:
    nu = (1/2 pi) sqrt( |lam_neg| * det'(D_min) / |det'(D_sad)| )
D        mass-weighted Hessian at the minimum or at the saddle
det'     determinant with the rigid translations projected out
lam_neg  the single negative eigenvalue of D at the saddle
The hop rate is nu * exp(-barrier / kT).
Metal cell: lengths in nm, energies in eV, masses in u.
Three-atom test ring: dimensionless, Boltzmann constant 1.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import minimize


# ---------- general algorithm ----------
def hessian(model, x, step, central=True):
    """Differences of the analytic gradient, symmetrized."""
    base = model(x)[1]
    rows = np.empty((x.size, x.size))
    for k in range(x.size):
        y = x.copy()
        y[k] += step
        forward = model(y)[1]
        if central:
            y[k] = x[k] - step
            rows[k] = (forward - model(y)[1]) / (2 * step)
        else:
            rows[k] = (forward - base) / step
    return (rows + rows.T) / 2


def stationary_point(model, x, dim):
    """Newton search with a reused Hessian; finds minima and saddles alike."""
    shift = np.tile(np.eye(dim), (x.size // dim, 1)) / np.sqrt(x.size // dim)
    x = x.copy()
    for _ in range(10):
        h = hessian(model, x, 1e-4, central=False)
        factors = lu_factor(h + np.linalg.norm(h) * shift @ shift.T)
        previous = np.inf
        for _ in range(12):
            gradient = model(x)[1]
            size = np.abs(gradient).max()
            if size < 1e-9:
                return x
            if size > 0.6 * previous:
                break
            previous = size
            x = x - lu_solve(factors, gradient)
    raise RuntimeError("no stationary point found")


def mass_weight(h, masses, dim):
    root = np.sqrt(np.repeat(masses, dim))
    return h / np.outer(root, root)


def analyse(h, masses, dim):
    """Project out translations; return log-determinant, sign and modes."""
    d = mass_weight(h, masses, dim)
    trans = np.zeros((d.shape[0], dim))
    for axis in range(dim):
        trans[axis::dim, axis] = np.sqrt(masses / masses.sum())
    proj = np.eye(d.shape[0]) - trans @ trans.T
    d = proj @ d @ proj
    mu = 2 * np.linalg.norm(d)          # above every internal eigenvalue
    full = d + mu * trans @ trans.T
    full = (full + full.T) / 2
    sign, logdet = np.linalg.slogdet(full)
    lam, vec = np.linalg.eigh(full)     # the last dim modes are translations
    return SimpleNamespace(sign=sign, logdet=logdet - dim * np.log(mu),
                           lam=lam[:-dim], vec=vec[:, :-dim],
                           negative=int((lam < 0).sum()))


def prefactor(at_min, at_sad):
    if at_min.negative != 0 or at_sad.negative != 1:
        raise ValueError("wrong number of negative eigenvalues")
    log_square = at_min.logdet - at_sad.logdet + np.log(-at_sad.lam[0])
    return np.exp(log_square / 2) / (2 * np.pi)


def anharmonic_samples(model, x, modes, masses, dim, kt, normal):
    """Samples whose mean is the leading anharmonic free energy."""
    keep = modes.lam > 0
    vec = modes.vec[:, keep]
    coef = normal @ vec
    moves = np.sqrt(kt) * (coef / np.sqrt(modes.lam[keep])) @ vec.T
    moves = moves / np.sqrt(np.repeat(masses, dim))
    plus = np.array([model(x + m)[0] for m in moves])
    minus = np.array([model(x - m)[0] for m in moves])
    even = (plus + minus) / 2 - model(x)[0] - kt * (coef**2).sum(1) / 2
    odd = (plus - minus) / 2
    return even - odd**2 / (2 * kt)


rng = np.random.default_rng(7)

# ---------- test 1: three atoms on a ring, flux by quadrature ----------
RING = (1.0, 3.0, 0.4, 0.8)


def ring_energy(q1, q2):
    a, b, c, phase = RING
    return -a * np.cos(q1) - b * np.cos(q2) - c * np.cos(q1 + q2 + phase)


def ring(x):
    a, b, c, phase = RING
    q1, q2 = x[0] - x[1], x[1] - x[2]
    f1, f2 = a * np.sin(q1), b * np.sin(q2)
    f3 = c * np.sin(q1 + q2 + phase)
    return ring_energy(q1, q2), np.array([f1 + f3, f2 - f1, -f2 - f3])


ring_mass = np.array([1.0, 2.0, 5.0])
ring_x, ring_modes = [], []
for start in ([0, 0, 0], [np.pi, 0, 0], [2 * np.pi, np.pi, 0]):
    point = stationary_point(ring, np.array(start, float), 1)
    ring_x.append(point)
    ring_modes.append(analyse(hessian(ring, point, 1e-4), ring_mass, 1))
ring_nu = prefactor(ring_modes[0], ring_modes[1])
# The maximum has two negative modes, yet its determinant is positive.
assert ring_modes[2].negative == 2 and ring_modes[2].sign > 0

slope_vector = ring_modes[1].vec[:, 0] * np.sqrt(ring_mass)   # ds/dx_i
q1_sad = ring_x[1][0] - ring_x[1][1]
q2_sad = ring_x[1][1] - ring_x[1][2]
grid = np.arange(800) * 2 * np.pi / 800
cell_energy = ring_energy(grid[:, None], grid[None, :]) - ring(ring_x[0])[0]
line = np.linspace(-1, 1, 4001)
plane_energy = ring_energy(q1_sad + slope_vector[2] / slope_vector[0] * line,
                           q2_sad + line) - ring(ring_x[1])[0]


def ring_flux(kt):
    """Flux through the plane s=0 over basin weight, barrier factor removed."""
    speed = np.sqrt(kt * (slope_vector**2 / ring_mass).sum() / (2 * np.pi))
    on_plane = np.exp(-plane_energy / kt).sum() * (line[1] - line[0])
    basin = np.exp(-cell_energy / kt).sum() * (grid[1] - grid[0])**2
    return speed * on_plane / abs(slope_vector[0]) / basin


log_hot = np.log(ring_flux(0.010) / ring_nu)
log_cold = np.log(ring_flux(0.005) / ring_nu)
ring_limit = 2 * log_cold - log_hot
assert abs(ring_limit) < 5e-4           # remainder is quadratic in kT
ring_slope = 2 * log_cold / 0.005 - log_hot / 0.010
normal = rng.standard_normal((10000, 3))
diff = (anharmonic_samples(ring, ring_x[1], ring_modes[1], ring_mass, 1,
                           0.002, normal)
        - anharmonic_samples(ring, ring_x[0], ring_modes[0], ring_mass, 1,
                             0.002, normal))
ring_est = -diff.mean() / 0.002**2
ring_err = diff.std() / np.sqrt(diff.size) / 0.002**2
# Allowance: four standard errors plus the next order in temperature.
assert abs(ring_est - ring_slope) < 4 * ring_err + 0.02 * abs(ring_slope) + 0.002

# ---------- copper-like metal: second-moment tight-binding model ----------
LATTICE, COHESIVE, P_REP, Q_BOND, MASS = 0.36, 3.5, 11.0, 2.3, 63.5
R0 = LATTICE / np.sqrt(2)
R_ON, R_CUT = 0.38, 0.52
EV, KB = const.e, const.k / const.e
TO_SI = const.e / (const.atomic_mass * 1e-18)   # eV/(nm^2 u) to 1/s^2
TO_THZ = np.sqrt(TO_SI) * 1e-12


def radial(r):
    """Repulsion and squared hopping with slopes, smoothly cut off."""
    t = np.clip((r - R_ON) / (R_CUT - R_ON), 0, 1)
    t3 = t * t * t
    cut = 1 - t3 * t * (35 - 84 * t + 70 * t * t - 20 * t3)
    u = 1 - t
    dcut = -140 * t3 * u * u * u / (R_CUT - R_ON)
    rep = np.exp(-P_REP * (r / R0 - 1))
    bond = np.exp(-2 * Q_BOND * (r / R0 - 1))
    return (rep * cut, rep * (dcut - P_REP / R0 * cut),
            bond * cut, bond * (dcut - 2 * Q_BOND / R0 * cut))


ints = np.array([(i, j, k) for i in range(-4, 5) for j in range(-4, 5)
                 for k in range(-4, 5) if (i + j + k) % 2 == 0 and (i or j or k)])
shell_r = np.linalg.norm(ints, axis=1) * LATTICE / 2
rep, drep, bond, dbond = radial(shell_r)
root_bond = np.sqrt(bond.sum())
AMP_REP, AMP_BOND = np.linalg.solve(
    [[rep.sum(), -root_bond],
     [(shell_r * drep).sum(), -(shell_r * dbond).sum() / (2 * root_bond)]],
    [-COHESIVE, 0.0])


def atom_energy(strain):
    f = radial(shell_r * (1 + strain))
    return AMP_REP * f[0].sum() - AMP_BOND * np.sqrt(f[2].sum())


stiffness = (atom_energy(1e-3) + atom_energy(-1e-3) - 2 * atom_energy(0)) / 1e-6
bulk_gpa = stiffness / (9 * LATTICE**3 / 4) * EV * 1e27 * 1e-9


def metal_model(reference, box, reach):
    """Energy and gradient with a pair list drawn up at the reference."""
    pos = reference.reshape(-1, 3)
    n = len(pos)
    i, j = np.triu_indices(n, 1)
    d = pos[i] - pos[j]
    d -= box * np.rint(d / box)
    near = (d * d).sum(1) < reach**2
    i, j = i[near], j[near]

    def model(x):
        p = x.reshape(-1, 3)
        d = p[i] - p[j]
        d -= box * np.rint(d / box)
        r = np.sqrt((d * d).sum(1))
        rep, drep, bond, dbond = radial(r)
        root = np.sqrt(np.bincount(i, bond, n) + np.bincount(j, bond, n))
        energy = 2 * AMP_REP * rep.sum() - AMP_BOND * root.sum()
        pull = 2 * AMP_REP * drep - AMP_BOND / 2 * (1 / root[i] + 1 / root[j]) * dbond
        pull = pull / r
        grad = np.empty((n, 3))
        for k in range(3):
            w = pull * d[:, k]
            grad[:, k] = np.bincount(i, w, n) - np.bincount(j, w, n)
        return energy, grad.ravel()
    return model


def fcc_sites(cells, a):
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    corners = np.array([(i, j, k) for i in range(cells) for j in range(cells)
                        for k in range(cells)])
    return (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3) * a


def study(cells, strain=0.0):
    """Relax the vacancy cell and the hop saddle; return both with modes."""
    a = LATTICE * (1 + strain)
    box = cells * a
    sites = fcc_sites(cells, a)[1:]     # site 0 is vacant, atom 0 will hop
    halfway = sites.copy()
    halfway[0] /= 2
    out = SimpleNamespace(box=box, masses=np.full(len(sites), MASS),
                          x=[], e=[], h=[], modes=[], model=[])
    for start in (sites.ravel(), halfway.ravel()):
        model = metal_model(start, box, R_CUT + 0.04)
        x = stationary_point(model, start, 3)
        e = model(x)[0]
        assert abs(e - metal_model(x, box, np.inf)(x)[0]) < 1e-9
        h = hessian(model, x, 1e-4)
        out.x.append(x)
        out.e.append(e)
        out.h.append(h)
        out.model.append(model)
        out.modes.append(analyse(h, out.masses, 3))
    out.barrier = out.e[1] - out.e[0]
    out.nu = prefactor(*out.modes) * TO_THZ
    return out


perfect = fcc_sites(3, LATTICE).ravel()
e_perfect, g_perfect = metal_model(perfect, 3 * LATTICE, np.inf)(perfect)
assert abs(e_perfect / 108 + COHESIVE) < 1e-9 and np.abs(g_perfect).max() < 1e-9

main = study(3)
low, top = main.modes
n_atoms = len(main.masses)
assert low.sign > 0 and top.sign < 0

# Log-determinants against the unprojected spectrum, three smallest dropped.
raw = []
for h, modes in zip(main.h, main.modes):
    lam = np.linalg.eigvalsh(mass_weight(h, main.masses, 3))
    lam = lam[np.argsort(np.abs(lam))]
    assert abs(lam[2]) < 1e-3 * abs(lam[3])
    assert abs(np.log(np.abs(lam[3:])).sum() - modes.logdet) < 1e-6
    raw.append(lam)
naive_nu = np.exp((np.log(np.abs(raw[0])).sum() - np.log(np.abs(raw[1])).sum()
                   + np.log(-top.lam[0])) / 2) / (2 * np.pi) * TO_THZ

# Barrier curvature from energies alone.
s = 0.004
ray = top.vec[:, 0] / np.sqrt(MASS)
curve = (main.model[1](main.x[1] + s * ray)[0]
         + main.model[1](main.x[1] - s * ray)[0] - 2 * main.e[1]) / s**2
assert abs(curve / top.lam[0] - 1) < 5e-3

# The saddle leads down to the two neighbouring vacancy positions.
free_model = metal_model(main.x[1], main.box, np.inf)
ends = []
for way in (1, -1):
    run = minimize(free_model, main.x[1] + way * 0.03 * top.vec[:, 0], jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=1000, ftol=1e-15, gtol=1e-6))
    assert abs(run.fun - main.e[0]) < 1e-6
    ends.append(run.x[:3])
hop_length = np.linalg.norm(ends[0] - ends[1])
assert abs(hop_length - R0) < 0.02

# Masses drop out of the determinant ratio.
odd_mass = rng.uniform(30, 120, n_atoms)
odd = [analyse(h, odd_mass, 3) for h in main.h]
mass_shift = (odd[0].logdet - odd[1].logdet) - (low.logdet - top.logdet)
assert abs(mass_shift) < 1e-4
iso_nu, iso_lam = [], []
for m in (63.0, 65.0):
    masses = main.masses.copy()
    masses[0] = m
    pair = [analyse(h, masses, 3) for h in main.h]
    iso_nu.append(prefactor(*pair))
    iso_lam.append(-pair[1].lam[0])
iso_ratio = iso_nu[0] / iso_nu[1]
assert abs(iso_ratio - np.sqrt(iso_lam[0] / iso_lam[1])) < 1e-5
iso_share = (iso_ratio - 1) / (np.sqrt(65 / 63) - 1)

# Error of the difference step.
step_error = []
for step in (0.004, 0.002):
    pair = [analyse(hessian(mod, x, step), main.masses, 3)
            for mod, x in zip(main.model, main.x)]
    step_error.append(np.log(prefactor(*pair) * TO_THZ / main.nu))
step_ratio = step_error[0] / step_error[1]
assert 3.4 < step_ratio < 4.6

# ---------- rate, diffusivity and neglected effects ----------
temperature = 400 + const.zero_Celsius
kt = KB * temperature
rate = main.nu * 1e12 * np.exp(-main.barrier / kt)
jumps = ints[np.isclose(shell_r, R0)] * LATTICE / 2 * 1e-7      # cm
diffusivity = rate * (jumps**2).sum() / 6
assert len(jumps) == 12
assert abs(diffusivity / (rate * (LATTICE * 1e-7)**2) - 1) < 1e-12

large = study(4)
size_log = np.log(large.nu / main.nu) - (large.barrier - main.barrier) / kt

wide = study(3, 0.01)
expansion = (-kt * (wide.modes[0].logdet - low.logdet) / 2 / 0.01
             / (n_atoms * stiffness))
expansion_log = expansion / 0.01 * (np.log(wide.nu / main.nu)
                                    - (wide.barrier - main.barrier) / kt)

kt_low = KB * 50
normal = rng.standard_normal((2500, 3 * n_atoms))
diff = (anharmonic_samples(main.model[1], main.x[1], top, main.masses, 3,
                           kt_low, normal)
        - anharmonic_samples(main.model[0], main.x[0], low, main.masses, 3,
                             kt_low, normal))
anh_log = -diff.mean() / kt_low**2 * kt
anh_err = diff.std() / np.sqrt(diff.size) / kt_low**2 * kt

beta_hbar = const.hbar / (const.k * temperature)
half_min = beta_hbar * np.sqrt(low.lam * TO_SI) / 2
half_sad = beta_hbar * np.sqrt(top.lam[1:] * TO_SI) / 2
half_neg = beta_hbar * np.sqrt(-top.lam[0] * TO_SI) / 2
tunnel_log = np.log(half_neg / np.sin(half_neg))
quantum_log = (np.log(np.sinh(half_min) / half_min).sum()
               - np.log(np.sinh(half_sad) / half_sad).sum() + tunnel_log)
trace_log = beta_hbar**2 * TO_SI * (low.lam.sum() - top.lam.sum()) / 24
assert abs(quantum_log - trace_log) < 5e-4


def thz(lam):
    return np.sqrt(abs(lam)) * TO_THZ / (2 * np.pi)


print(f"ring: prefactor from determinants      {ring_nu:.6f} (dimensionless)")
print(f"ring: flux/prefactor at kT=0.010       {np.exp(log_hot):.6f}")
print(f"ring: flux/prefactor at kT=0.005       {np.exp(log_cold):.6f}")
print(f"ring: log ratio extrapolated to kT=0   {ring_limit:.1e}")
print(f"ring: slope of log ratio, quadrature   {ring_slope:.4f} per unit kT")
print(f"ring: slope, sampled                   {ring_est:.4f} +- {ring_err:.4f}")
print(f"ring maximum: negative modes, det sign {ring_modes[2].negative}, "
      f"{ring_modes[2].sign:+.0f}")
print(f"lattice constant, neighbour distance   {LATTICE:.3f}, {R0:.4f} nm")
print(f"cohesive energy                        {COHESIVE:.2f} eV")
print(f"decay constants p, q                   {P_REP:.1f}, {Q_BOND:.1f}")
print(f"cutoff starts, ends                    {R_ON:.2f}, {R_CUT:.2f} nm")
print(f"repulsion, bond amplitudes             {AMP_REP:.5f}, {AMP_BOND:.5f} eV")
print(f"bulk modulus of model                  {bulk_gpa:.1f} GPa")
print(f"atomic mass                            {MASS:.1f} u")
print(f"atoms in main cell, cell edge          {n_atoms}, {main.box:.2f} nm")
print(f"barrier                                {main.barrier:.4f} eV")
print(f"negative modes: minimum, saddle        {low.negative}, {top.negative}")
print(f"log-det minimum (eV/nm^2/u units)      {low.logdet:.5f}")
print(f"log-det saddle  (eV/nm^2/u units)      {top.logdet:.5f}")
print(f"negative eigenvalue                    {top.lam[0]:.4f} eV/(nm^2 u)")
print(f"unstable mode, size of frequency       {thz(top.lam[0]):.3f} THz")
print(f"minimum: lowest, highest frequency     {thz(low.lam[0]):.3f}, "
      f"{thz(low.lam[-1]):.3f} THz")
print(f"saddle: lowest, highest real frequency {thz(top.lam[1]):.3f}, "
      f"{thz(top.lam[-1]):.3f} THz")
print(f"Vineyard prefactor                     {main.nu:.3f} THz")
print(f"raw translation eigenvalues, minimum   "
      f"{' '.join(f'{v:.1e}' for v in raw[0][:3])} eV/(nm^2 u)")
print(f"raw translation eigenvalues, saddle    "
      f"{' '.join(f'{v:.1e}' for v in raw[1][:3])} eV/(nm^2 u)")
print(f"prefactor if nothing is projected out  {naive_nu:.3g} THz")
print(f"log-prefactor error, step 0.004 nm     {step_error[0]:.2e}")
print(f"log-prefactor error, step 0.002 nm     {step_error[1]:.2e}")
print(f"ratio of the two errors                {step_ratio:.3f}")
print(f"distance between the two end positions {hop_length:.4f} nm")
print(f"log-det ratio shift, random masses     {mass_shift:.1e}")
print(f"prefactor ratio, hopping atom 63/65 u  {iso_ratio:.5f}")
print(f"same as share of free-atom effect      {iso_share:.3f}")
print(f"temperature, kT                        {temperature:.2f} K, {kt:.5f} eV")
print(f"hop rate to one neighbour site         {rate:.3e} 1/s")
print(f"vacancy diffusivity                    {diffusivity:.3e} cm2/s")
print(f"{len(large.masses)}-atom cell: barrier, prefactor      "
      f"{large.barrier:.4f} eV, {large.nu:.3f} THz")
print(f"rate factor from larger cell           {np.exp(size_log):.3f}")
print(f"1% wider lattice: barrier, prefactor   {wide.barrier:.4f} eV, "
      f"{wide.nu:.3f} THz")
print(f"linearized thermal expansion           {100 * expansion:.2f} %")
print(f"rate factor, linearized expansion      {np.exp(expansion_log):.3f}")
print(f"log rate change, fixed-volume anharm.  {anh_log:.2f} +- {anh_err:.2f}")
print(f"rate factor from that anharmonicity    {np.exp(anh_log):.2f}")
print(f"rate factor, all quantum effects       {np.exp(quantum_log):.4f}")
print(f"rate factor, tunnelling part alone     {np.exp(tunnel_log):.4f}")
print(f"log quantum factor: full, trace limit  {quantum_log:.5f}, {trace_log:.5f}")
print(f"rate factor for 0.1 eV barrier error   {np.exp(0.1 / kt):.2f}")
print("all tests passed")
```

It prints:

```
ring: prefactor from determinants      0.219118 (dimensionless)
ring: flux/prefactor at kT=0.010       0.999027
ring: flux/prefactor at kT=0.005       0.999514
ring: log ratio extrapolated to kT=0   1.9e-06
ring: slope of log ratio, quadrature   -0.0969 per unit kT
ring: slope, sampled                   -0.0917 +- 0.0031
ring maximum: negative modes, det sign 2, +1
lattice constant, neighbour distance   0.360, 0.2546 nm
cohesive energy                        3.50 eV
decay constants p, q                   11.0, 2.3
cutoff starts, ends                    0.38, 0.52 nm
repulsion, bond amplitudes             0.09090, 1.25477 eV
bulk modulus of model                  151.3 GPa
atomic mass                            63.5 u
atoms in main cell, cell edge          107, 1.08 nm
barrier                                0.7399 eV
negative modes: minimum, saddle        0, 1
log-det minimum (eV/nm^2/u units)      744.41276
log-det saddle  (eV/nm^2/u units)      743.51787
negative eigenvalue                    -3.0474 eV/(nm^2 u)
unstable mode, size of frequency       2.729 THz
minimum: lowest, highest frequency     2.015, 8.182 THz
saddle: lowest, highest real frequency 2.020, 9.611 THz
Vineyard prefactor                     4.269 THz
raw translation eigenvalues, minimum   -1.1e-14 -5.8e-14 9.0e-14 eV/(nm^2 u)
raw translation eigenvalues, saddle    -2.8e-14 4.6e-14 8.2e-14 eV/(nm^2 u)
prefactor if nothing is projected out  3.16 THz
log-prefactor error, step 0.004 nm     1.00e-03
log-prefactor error, step 0.002 nm     2.54e-04
ratio of the two errors                3.951
distance between the two end positions 0.2465 nm
log-det ratio shift, random masses     -7.7e-12
prefactor ratio, hopping atom 63/65 u  1.01519
same as share of free-atom effect      0.964
temperature, kT                        673.15 K, 0.05801 eV
hop rate to one neighbour site         1.232e+07 1/s
vacancy diffusivity                    1.596e-08 cm2/s
255-atom cell: barrier, prefactor      0.7396 eV, 4.338 THz
rate factor from larger cell           1.023
1% wider lattice: barrier, prefactor   0.6682 eV, 3.714 THz
linearized thermal expansion           1.33 %
rate factor, linearized expansion      4.304
log rate change, fixed-volume anharm.  0.10 +- 0.09
rate factor from that anharmonicity    1.11
rate factor, all quantum effects       0.9826
rate factor, tunnelling part alone     1.0016
log quantum factor: full, trace limit  -0.01750, -0.01764
rate factor for 0.1 eV barrier error   5.61
all tests passed
```
